Activation energies of Zn, Ga and Ge solutes in a copper-like metal: two routes through the Lazarus–Le Claire model

STUDENT: I have the claim on one line: Q2 − Q0 = −Z0 e V(11d/16) − C. What do the symbols stand for, before I start doubting it?

LECTURER: Q2 is the activation energy for diffusion of a dilute solute, and Q0 is the one for self-diffusion of the host. Each is defined as a slope, Q = −k d ln D/d(1/T), with k the Boltzmann constant. The host is an fcc metal with ion charge Z0 e, where e > 0, and jump distance d between nearest neighbours. The solute ion carries an excess valence ΔZ. Its screened potential is

V(r) = α ΔZ e exp(−qr)/(4πε0 r),

where q is the inverse screening length and α a dimensionless amplitude. The last symbol is C = k d ln f2/d(1/T), with f2 the correlation factor of the solute.

STUDENT: And the distance 11d/16? A solute halfway along its jump is d/2 from the site it left and d/2 from the site it will fill.

LECTURER: The 11d/16 is a premise of the model. At the saddle point the vacancy is represented by two half-vacancies, each of charge −Z0 e/2, and the model centres them at r_s = 11d/16 from the moving atom. That is 3d/16 further out than the lattice sites.

STUDENT: Does that choice matter?

LECTURER: Take the ratio V(d/2)/V(r_s) = (11/8) exp(3qd/16). I will use a model host with assumed d = 2.5 Å and assumed q = 1.8 Å⁻¹. The ratio is then 3.20, so the placement must be stated along with the result.


FIRST ROUTE: FOLLOW THE VACANCY

STUDENT: Start with the diffusion coefficient, and do not skip the counting.

LECTURER: The solute moves by exchanging places with a vacancy on one of its 12 neighbour sites. Let p2 be the probability that a given neighbour site is vacant, and w2 the exchange rate once it is. The solute then jumps at the total rate 12 p2 w2. With jumps of length d and correlation factor f2,

D2 = (1/6) d² · 12 p2 w2 · f2 = 2d² p2 w2 f2.

For a host atom, D0 = 2d² p0 w0 f0.

STUDENT: Now the temperature dependence of each factor.

LECTURER: Vacancies are dilute and in local equilibrium, so p0 is proportional to exp(−Hf/kT), with Hf the formation enthalpy. Next to the solute the formation enthalpy is Hf − B, where B is the binding energy, positive for attraction. The exchange rates are proportional to exp(−H0/kT) for the host atom and exp(−H2/kT) for the solute. The prefactors and d are taken as independent of temperature. In the pure host all vacancy jumps have the same rate, so f0 depends on geometry and not on T. Taking the slopes gives

Q0 = Hf + H0,
Q2 = Hf − B + H2 − C.

STUDENT: Why is C subtracted? It looks like a correction one would add.

LECTURER: The definition of Q has a minus sign in front of the derivative, and ln f2 is one of the terms in ln D2. Its contribution is −k d ln f2/d(1/T) = −C. Subtracting the two lines,

Q2 − Q0 = −B + (H2 − H0) − C.

STUDENT: So far there is no electrostatics. Where does B come from?

LECTURER: Removing a host ion of charge Z0 e leaves a missing charge, which acts as −Z0 e. At distance d from the solute its energy is −Z0 e V(d). The binding energy is the negative of that:

B = Z0 e V(d).

For ΔZ > 0 this is positive, so the solute attracts the vacancy.

STUDENT: Then the vacancy sits in a well, and it should be harder to get over the barrier.

LECTURER: The well lowers the starting point, but the saddle point is lowered too. There the two half-vacancies contribute

2 · (−Z0 e/2) · V(r_s) = −Z0 e V(r_s).

The migration enthalpy is the saddle energy minus the starting energy, so its change is

H2 − H0 = −Z0 e V(r_s) + Z0 e V(d).

V decreases with distance when ΔZ > 0, and r_s < d. Hence V(r_s) > V(d), and the barrier is reduced.

STUDENT: Insert both pieces, then.

LECTURER: We get

Q2 − Q0 = −Z0 e V(d) + [Z0 e V(d) − Z0 e V(r_s)] − C = −Z0 e V(11d/16) − C.

The binding energy has dropped out: it helps the vacancy to arrive and hinders the exchange by the same amount.


SECOND ROUTE: CHARGE UP THE ATOM AT THE SADDLE

STUDENT: If the binding energy cancels, I would like a derivation that never mentions it.

LECTURER: Then compare two states directly. In state R the tagged atom sits on its site and there is no vacancy near it. In state S it sits at the saddle point between two half-vacancies. Classical transition-state theory gives the number of crossings per unit time in one direction as ν exp(−G/kT), where G is the reversible work from R to S. There are 12 directions. Write G2 for the solute and G0 for a host atom. The ratio of the jump rates is

Γ2/Γ0 = (ν2/ν0) exp[−(G2 − G0)/kT].

STUDENT: You still need G2, and that contains the whole creation of a vacancy.

LECTURER: The difference G2 − G0 does not need it. Use a closed cycle. Turn a host atom into the solute by raising an extra charge t on it from 0 to t1 = α ΔZ e. Let W_R be the work for this in state R and W_S the work in state S. Reaching the solute's saddle state by either path must cost the same, so

W_R + G2 = G0 + W_S, and therefore G2 − G0 = W_S − W_R.

STUDENT: The electrons respond while you charge the atom. Does that not give a factor of one half?

LECTURER: It does for the atom's own screening cloud, so let us separate the parts. Assume that the electrons respond linearly, with an induced charge density −ε0 q² φ in a potential φ, at fixed chemical potential. Poisson's equation becomes

∇²φ − q²φ = −ρ/ε0,

with ρ the charge placed into the metal. Away from a point charge Q the radial form is (rφ)″ = q² rφ. The solution that vanishes at infinity is A exp(−qr)/r. Gauss's law on a small sphere around the charge fixes A = Q/(4πε0).

STUDENT: Show me that this exponential really is the bare charge plus its cloud.

LECTURER: Add the cloud shell by shell. At distance R, the shells inside R act as if at the centre and those outside contribute according to their own radius. In units of Q/(4πε0) the sum is

1/R − (q²/R) ∫₀ᴿ r exp(−qr) dr − q² ∫ᴿ^∞ exp(−qr) dr.

The first integral is [1 − (1 + qR) exp(−qR)]/q² and the second is exp(−qR)/q. Everything combines to exp(−qR)/R.

STUDENT: Good. Now the work.

LECTURER: When the atom carries the charge t, its own cloud produces at its position the potential

lim r→0 of t[exp(−qr) − 1]/(4πε0 r) = −qt/(4πε0).

Call this ct, with c = −q/(4πε0). In state R,

W_R = ∫₀^t1 ct dt = ct1²/2.

There is your factor of one half. In state S the half-vacancies add a potential φv that does not depend on t, so

W_S = ∫₀^t1 (ct + φv) dt = ct1²/2 + t1 φv.

The self-terms cancel, and the cross term survives without a factor of one half.

STUDENT: That cancellation requires the same c at a lattice site and at the saddle point.

LECTURER: Yes, and it follows from the premise of a uniform screening medium. What remains is φv, the potential of the vacancy felt by the atom. Two charges −Z0 e/2, each at r_s, give

φv = 2 · (−Z0 e/2) exp(−q r_s)/(4πε0 r_s) = −Z0 e exp(−q r_s)/(4πε0 r_s).

Multiplying by t1 = α ΔZ e,

G2 − G0 = −Z0 α ΔZ e² exp(−q r_s)/(4πε0 r_s) = −Z0 e V(r_s).

STUDENT: That is a difference of free energies. An activation energy is a slope.

LECTURER: With q, d and α independent of temperature, this work is independent of temperature too. With ν2/ν0 also constant, the slope of ln(Γ2/Γ0) contributes exactly −Z0 e V(r_s) to Q2 − Q0. The random-walk relation D = Γd²f/6 supplies the rest:

D2/D0 = (Γ2/Γ0)(f2/f0).

Since f0 is constant, the factor f2 contributes −C. The result is again

Q2 − Q0 = −Z0 e V(11d/16) − C.

STUDENT: Can the charging argument also reproduce the binding energy, as a cross-check?

LECTURER: Put one full vacancy at distance d instead of two halves at r_s. The cross term becomes α ΔZ e · [−Z0 e exp(−qd)/(4πε0 d)] = −Z0 e V(d). That is −B, as in the first route.


PUTTING A VALUE ON C

STUDENT: The formula is not finished while C is just a letter. Could it change the answer much?

LECTURER: We need a model for f2. After an exchange the vacancy sits directly behind the solute. Let it exchange back at the rate w2, or escape at an effective rate written as 2u. A back-exchange reverses the solute's jump. After an escape, take the direction of the next solute jump as random. The mean cosine between successive solute jumps is then

⟨cos θ⟩ = −w2/(w2 + 2u).

For equivalent jumps along symmetry axes, f2 = (1 + ⟨cos θ⟩)/(1 − ⟨cos θ⟩), so

f2 = u/(w2 + u).

STUDENT: And how does u vary with temperature?

LECTURER: I close the model by assuming that the solute leaves the escape rate unchanged: u = s w0, with an assumed constant s = 3.58. I also assume equal prefactors for w2 and w0. With Δ = H2 − H0 = Z0 e [V(d) − V(r_s)],

f2 = s/[s + exp(−Δ/kT)].

Differentiating ln f2 with respect to 1/T and multiplying by k gives

C = Δ exp(−Δ/kT)/[s + exp(−Δ/kT)] = (1 − f2)Δ.

STUDENT: For ΔZ > 0 you showed Δ < 0. So C is negative, and −C raises Q2?

LECTURER: Yes, it takes back part of the lowering. Insert C into the main result:

Q2 − Q0 = −f2 Z0 e V(r_s) − (1 − f2) Z0 e V(d).

This is a weighted mean of the two interaction energies. If f2 tends to 0, it tends to −Z0 e V(d), which is −B.

STUDENT: So the binding energy comes back after all.

LECTURER: It comes back through C. When w2 is much larger than u, the product w2 f2 = w2 u/(w2 + u) tends to u. The solute's progress is then limited by the escape of the vacancy, and the exchange barrier no longer enters the slope.

STUDENT: Let me see Zn, Ga and Ge.

LECTURER: For the copper-like host I assume Z0 = 1, and for Zn, Ga and Ge the assumed excess valences are ΔZ = 1, 2 and 3. I assume one amplitude α = 0.7 for all three. The temperature is 1000 K. These are results of the model, in eV:

Zn: −Z0 e V(r_s) = −0.266; B = 0.0448; C = −0.173; Q2 − Q0 = −0.0925
Ga: −Z0 e V(r_s) = −0.532; B = 0.0896; C = −0.433; Q2 − Q0 = −0.0987
Ge: −Z0 e V(r_s) = −0.798; B = 0.134; C = −0.662; Q2 − Q0 = −0.135

The correlation factors are 0.216 for Zn, 0.0207 for Ga and 0.00163 for Ge.

STUDENT: The saddle term grows in proportion to ΔZ, but the total does not.

LECTURER: The weight f2 falls from Zn to Ge, so the total moves from the saddle energy towards −B. In this model, dropping C would overstate the lowering for all three solutes.

STUDENT: If f2 depends on temperature, so does C. Is Q2 still a constant?

LECTURER: In this closure Q2 is the local slope at the stated temperature. At 1200 K the same formulas give Q2 − Q0 = −0.110 eV for Zn.


WHAT EACH ROUTE ASSUMES

STUDENT: Now separate the assumptions. What do the two routes share?

LECTURER: They share these:
– dilute solute and dilute vacancies, with diffusion by nearest-neighbour vacancy exchange;
– the potential V(r), with α, q and d independent of temperature;
– a solute that differs from a host atom in its activation energies through its excess charge alone;
– a saddle point with two half-vacancies at 11d/16;
– temperature-independent ratios of prefactors;
– f2 as the factor that turns a jump rate into a diffusion coefficient, and a constant f0.

STUDENT: And the first route on its own?

LECTURER: It assumes that the vacancy beside the solute is a state in local equilibrium, with its own binding energy and its own barrier. It places the vacancy's charge in the given potential of the solute, and takes charge times potential as the interaction energy. It does not ask how the electrons produce that potential.

STUDENT: And the second?

LECTURER: It assumes classical transition-state theory for the step from R to S, and a reversible charging path. It also assumes a uniform, linearly responding electron gas, in which the solute acts as a charge α ΔZ e. In return it needs neither the binding energy nor the barrier from the bound state.

STUDENT: So one route puts the vacancy in the field of the solute, and the other puts the solute in the field of the vacancy.

LECTURER: Yes. They agree because the screened interaction is proportional to both charges and depends on their separation alone. The estimate of C is a third layer: it rests on the escape model, and the general result Q2 − Q0 = −Z0 e V(11d/16) − C holds without it.